**Angular reduction of the second-order energy of a closed-shell atom**

**Result**

For an atom or ion with closed shells, the second-order correlation energy is

E(2) = −(1/2) Σ_{abmn} Σ_L X_L(mnab) Z_L(mnab) / ( [L] (ε_m + ε_n − ε_a − ε_b) ),   (1)

with

X_L(ijkl) = (−1)^L ⟨i‖C_L‖k⟩ ⟨j‖C_L‖l⟩ R_L(ijkl),   (2)

Z_L(mnab) = X_L(mnab) + [L] Σ_K {j_m j_a L; j_n j_b K} X_K(mnba).   (3)

Here a, b run over occupied shells and m, n over empty shells, each independently, and no magnetic quantum number is left. The first term of Z_L gives the direct diagram, the second the exchange diagram.

**Conventions**

- [x] = 2x + 1 for every angular momentum x. A semicolon separates the upper from the lower row of a 3j symbol ( ; ) and of a 6j symbol { ; }.
- Formulas are in atomic units. A shell i has quantum numbers n_i, l_i, j_i and energy ε_i. An orbital of that shell has in addition the magnetic number μ_i.
- C_LM = √(4π/[L]) Y_LM, with Condon–Shortley phases.
- The Wigner–Eckart theorem is written as
 ⟨i μ_i|C_LM|k μ_k⟩ = (−1)^{j_i−μ_i} (j_i L j_k; −μ_i M μ_k) ⟨i‖C_L‖k⟩.
- g_ijkl is the matrix element of 1/r₁₂ in which electron 1 goes from k to i and electron 2 from l to j. Renaming the electrons gives g_ijkl = g_jilk.
- R_L(ijkl) = ∫∫ ρ_ik(r₁) ρ_jl(r₂) r_<^L / r_>^{L+1} dr₁ dr₂, where ρ_ik = P_i P_k + Q_i Q_k. P and Q are the real large and small radial functions; Q = 0 in the nonrelativistic case.

**Premises**

1. The Hamiltonian is H₀ + V. H₀ is a sum of one-electron operators with a spherical potential U, and V is the Coulomb repulsion minus the sum of U over the electrons. For Dirac orbitals, empty states are restricted to positive energies.
2. The reference state Φ is one determinant of completely filled shells, and U is its Hartree–Fock potential.
3. The orbitals are orthonormal, and a finite spherical cavity makes the spectrum discrete. All denominators are positive.

**Step 1. From determinants to orbital sums**

Rayleigh–Schrödinger theory gives E(2) = −Σ_I |⟨I|V|Φ⟩|²/(E_I − E_Φ), summed over excited determinants I. Brillouin's theorem removes single excitations by premise 2. A two-body operator cannot connect Φ to triple or higher excitations. For a double excitation a, b → m, n the one-body part of V drops out, and the Slater–Condon rule gives the amplitude g_mnab − g_mnba, up to a sign that the square removes. Each determinant is counted once by a < b and m < n.

The squared amplitude is symmetric under a ↔ b and under m ↔ n, and it vanishes for a = b or m = n. Free sums over orbitals therefore count each determinant four times:

E(2) = −(1/4) Σ (g_mnab − g_mnba)² / D,  D = ε_m + ε_n − ε_a − ε_b.

The amplitudes are real, as Step 2 shows. Renaming m ↔ n turns g_mnab into g_nmab = g_mnba and leaves D unchanged, so the two squares in the expanded bracket have equal sums. Hence

E(2) = −(1/2) Σ g_mnab (g_mnab − g_mnba) / D.   (4)

**Step 2. Separating geometry from dynamics**

The Laplace expansion is

1/r₁₂ = Σ_L (r_<^L / r_>^{L+1}) Σ_M (−1)^M C_LM(1) C_L,−M(2).

For Dirac orbitals the angular function of the small component is −σ·r̂ times that of the large one. Since (σ·r̂)² = 1 and σ·r̂ commutes with C_LM, both components have the same angular matrix element. The radial densities therefore combine to ρ_ik. Applying the Wigner–Eckart theorem to each electron gives

g_mnab = Σ_L A_L(mnab) X_L(mnab),   (5)

A_L(mnab) = Σ_M (−1)^{L−M+j_m−μ_m+j_n−μ_n} (j_m L j_a; −μ_m M μ_a) (j_n L j_b; −μ_n −M μ_b).

The factor (−1)^L in A_L cancels the one in X_L, and (−1)^{−M} = (−1)^M. All factors are real, so g is real. Interchanging a and b gives g_mnba = Σ_K A_K(mnba) X_K(mnba).

The shells a, b, m, n all enter with their full sets of magnetic numbers, and D does not depend on these numbers. The magnetic sums therefore act on products of the factors A alone.

**Step 3. The direct sum**

In Σ_μ A_L(mnab) A_L'(mnab) the phases containing j_m − μ_m and j_n − μ_n occur twice and give 1. For triads that satisfy the triangle rule, 3j orthogonality reads

Σ_{μ_m μ_a} (j_m L j_a; −μ_m M μ_a)(j_m L' j_a; −μ_m M' μ_a) = δ_LL' δ_MM' / [L].

The same holds for the n, b pair. The remaining phase is (−1)^{2(L−M)} = 1, and the sum over M has [L] equal terms 1/[L]²:

Σ_μ A_L(mnab) A_L'(mnab) = δ_LL' / [L].   (6)

When a triad violates the triangle rule, X_L vanishes, so (6) can be used throughout.

**Step 4. The exchange sum**

Let S_LK = Σ_μ A_L(mnab) A_K(mnba), and let Q be the component index belonging to K. The repeated phases again give 1, which leaves

S_LK = Σ (−1)^{L−M+K−Q} (j_m L j_a; −μ_m M μ_a)(j_n L j_b; −μ_n −M μ_b)(j_m K j_b; −μ_m Q μ_b)(j_n K j_a; −μ_n −Q μ_a).

Write J = j_m + j_n + j_a + j_b. This is an integer, because it is a sum of four half-odd numbers.

(i) Interchange the second and third columns in all four symbols. The total sign is (−1)^{2(J+L+K)} = 1.

(ii) Reverse all lower signs in the last two symbols. The total sign is (−1)^{J+K+K} = (−1)^J. Thus

S_LK = Σ (−1)^{J+L+K−M−Q} (j_m j_a L; −μ_m μ_a M)(j_m j_b K; μ_m −μ_b −Q)(j_n j_a K; μ_n −μ_a Q)(j_n j_b L; −μ_n μ_b −M).

(iii) Compare this with Wigner's expression for the 6j symbol,

{j₁ j₂ j₃; j₄ j₅ j₆} = Σ (−1)^{Σ_k (j_k − m_k)} (j₁ j₂ j₃; −m₁ −m₂ −m₃)(j₁ j₅ j₆; m₁ −m₅ m₆)(j₄ j₂ j₆; m₄ m₂ −m₆)(j₄ j₅ j₃; −m₄ m₅ m₃).

The four symbols coincide one by one for

(j₁, …, j₆) = (j_m, j_a, L, j_n, j_b, K),
(m₁, …, m₆) = (μ_m, −μ_a, −M, μ_n, μ_b, −Q).

Wigner's phase exponent is then J + L + K − μ_m + μ_a + M − μ_n − μ_b + Q. The exponent in S_LK exceeds it by

μ_m + μ_n − μ_a + μ_b − 2(M + Q).

Nonzero terms obey μ_m + μ_n = μ_a + μ_b, so the excess equals 2(μ_b − M − Q). This is odd because μ_b is half-odd. Each term therefore has the opposite sign:

S_LK = −{j_m j_a L; j_n j_b K}.   (7)

**Step 5. Assembly**

Insert (5) into (4) and use (6) and (7). For fixed shells,

Σ_μ g_mnab (g_mnab − g_mnba)
= Σ_L X_L(mnab)² / [L] + Σ_LK X_L(mnab) {j_m j_a L; j_n j_b K} X_K(mnba)
= Σ_L X_L(mnab) Z_L(mnab) / [L].

The minus sign of the exchange amplitude and the minus sign of (7) cancel, which gives the plus sign in (3). Division by D and summation over shells yields (1). ∎

**Illustration: 3d pairs of Cu⁺ excited to 4s²**

Consider a model of Cu⁺ with a filled 3d shell and an empty 4s shell, and take the part of E(2) in which two 3d electrons move to 4s. Both 3d_3/2 and 3d_5/2 are given the same radial function. The assumed parameters are R₂(4s 4s 3d 3d) = 1.1 eV and the one-electron gaps ε(4s) − ε(3d_3/2) = 15.5 eV and ε(4s) − ε(3d_5/2) = 15.2 eV. The energies below belong to this model.

*Reduced elements.* C_L connects s to d for L = 2 alone, so L = K = 2. The squared 3j symbols of one triad sum to 1 over all magnetic numbers, hence ⟨4s‖C₂‖3d_j⟩² is the sum of |⟨3d_j μ|C_2M|4s μ'⟩|² over μ, M and μ'. Acting on an s function, C_2M produces Y_2M/√5 times the spin function. The functions Y_2M times spin form an orthonormal basis of the d spin-orbital space, and the projector on level j has trace [j] there. Therefore

⟨4s‖C₂‖3d_j⟩² = [j]/5.

*Shell-pair weights.* Since m = n = 4s and the radial functions agree, X₂(mnab) = X₂(mnba), with square [j_a][j_b] R₂²/25. Equation (1) gives for each ordered pair of 3d levels

E_ab = −(1/2) w_ab R₂² / D_ab,  w_ab = ([j_a][j_b]/25) ( 1/5 + {1/2 j_a 2; 1/2 j_b 2} ).

The 6j symbols follow from two closed forms, with s = x + y + z:

{x y z; 1/2 z−1/2 y+1/2} = (−1)^s √[ (s−2y)(s−2z+1) / ((2y+1)(2y+2)(2z)(2z+1)) ],
{x y z; 1/2 z−1/2 y−1/2} = (−1)^s √[ (s+1)(s−2x) / ((2y)(2y+1)(2z)(2z+1)) ].

- j_a = j_b = 3/2: the first form with (x, y, z) = (1/2, 3/2, 2) gives 1/20, so w = (16/25)(1/5 + 1/20) = 4/25.
- j_a = j_b = 5/2: the first form with (1/2, 2, 5/2), after a column interchange, gives −1/30, so w = (36/25)(1/5 − 1/30) = 6/25.
- j_a ≠ j_b: the second form with (1/2, 5/2, 2) gives −1/5, so w = (24/25)(1/5 − 1/5) = 0.

The zero has a symmetry reason. The filled 4s² pair has total angular momentum 0, V is a scalar, and angular momenta 3/2 and 5/2 cannot couple to 0.

*Check in uncoupled labels.* For d orbitals with magnetic numbers μ and ν, the spatial amplitude to s² is R₂ (−1)^μ δ_ν,−μ / 5. Its squares sum to R₂²/5, and it is symmetric in μ and ν. The spin sums give 4 for the direct and 2 for the exchange product, so the total weight is (4 − 2)/5 = 2/5. This equals 4/25 + 6/25.

*Energies in meV.* The mixed row contains both orderings of the pair.

| 3d pair | direct | exchange | sum |
|---|---|---|---|
| 3/2, 3/2 | −2.50 | −0.625 | −3.12 |
| 3/2, 5/2 | −7.57 | 7.57 | 0 |
| 5/2, 5/2 | −5.73 | 0.955 | −4.78 |

Exchange strengthens the 3/2, 3/2 contribution, weakens the 5/2, 5/2 contribution and cancels the mixed one. The 3d² → 4s² part of the model's second-order energy is −7.90 meV.